# Phase shifts of attractive and repulsive Yukawa centres for slow electrons: a program that tests the result

```python
"""Attractive and repulsive Yukawa centres of equal strength.

Result under test: first Born cross sections coincide, but below the first
binding strength the attractive centre scatters slow electrons more strongly.
Reduced radial equation: u'' = [l(l+1)/x^2 + lam*exp(-x)/x - q^2] u,
x = r/L, q = k*L, lam = -g (attractive) or +g (repulsive), g = 2*L/a_eff,
L = screening length, a_eff = effective Bohr radius.
Scattering length a/L: u -> x - a/L at zero energy. Cross sections in L^2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

X_END = 30.0      # potential is below 1e-14 here
X_START = 1e-3    # power series is used below this radius


def regular_solution(lam, q, lmax, rtol):
    """Integrate v = u/x^(l+1), v(0)=1, for all l together."""
    l = np.arange(lmax + 1)
    n = lmax + 1
    c1 = lam / (2 * (l + 1))
    c2 = (lam * c1 - lam - q * q) / (2 * (2 * l + 3))
    v0 = 1 + c1 * X_START + c2 * X_START**2
    p0 = c1 + 2 * c2 * X_START

    def rhs(x, y):
        v, p = y[:n], y[n:]
        curvature = (lam * np.exp(-x) / x - q * q) * v
        return np.concatenate((p, curvature - 2 * (l + 1) / x * p))

    sol = solve_ivp(rhs, (X_START, X_END), np.concatenate((v0, p0)),
                    method="DOP853", rtol=rtol, atol=1e-40)
    assert sol.success
    return l, sol.y[:n, -1], sol.y[n:, -1]


def phases(lam, q, lmax=30):
    """Phase shifts by matching to free spherical waves."""
    l, v, p = regular_solution(lam, q, lmax, 1e-10)
    du = (l + 1) / X_END * v + p
    z = q * X_END
    j, y = spherical_jn(l, z), spherical_yn(l, z)
    dj = q * (j + z * spherical_jn(l, z, derivative=True))
    dy = q * (y + z * spherical_yn(l, z, derivative=True))
    return np.arctan((dj * v - z * j * du) / (dy * v - z * y * du))


def zero_energy(lam):
    """Return u and u' at X_END for u'(0)=1 and q=0."""
    _, v, p = regular_solution(lam, 0.0, 0, 1e-12)
    return X_END * v[0], v[0] + X_END * p[0]


def scattering_length(lam):
    u, du = zero_energy(lam)
    return X_END - u / du


def sigma_total(d, q):
    l = np.arange(len(d))
    return 4 * np.pi / q**2 * np.sum((2 * l + 1) * np.sin(d)**2)


def sigma_transport(d, q):
    l = np.arange(len(d) - 1)
    return 4 * np.pi / q**2 * np.sum((l + 1) * np.sin(d[:-1] - d[1:])**2)


def born_total(g, q):
    return 4 * np.pi * g**2 / (1 + 4 * q**2)


def born_transport(g, q):
    t = 4 * q**2
    return np.pi * g**2 / (2 * q**4) * (np.log1p(t) - t / (1 + t))


def born_phases(lam, q):
    z = 1 + 1 / (2 * q**2)
    q0 = 0.5 * np.log1p(4 * q**2)
    return -lam / (2 * q) * np.array([q0, z * q0 - 1])


def second_order_coefficient(q):
    """Coefficient of lam^2 in the s-wave phase, by nested quadrature."""
    def inner(x):
        return quad(lambda t: np.exp(-t) * np.sin(q * t)**2 / t, 0, x)[0]
    return quad(lambda x: np.exp(-x) / x * np.sin(2 * q * x) * inner(x),
                0, 30, limit=100)[0] / q**2


# ---- Tests of the perturbation formulas against the radial equation ----
g_small = 0.02
for q in (0.3, 1.0, 1.6):
    att, rep = phases(-g_small, q), phases(g_small, q)
    odd = (rep - att) / 2
    assert np.allclose(odd[:2], born_phases(g_small, q), rtol=1e-3)
    even = (att[0] + rep[0]) / (2 * g_small**2)
    assert abs(even / second_order_coefficient(q) - 1) < 5e-3
    for full, born in ((sigma_total, born_total),
                       (sigma_transport, born_transport)):
        mean = (full(att, q) + full(rep, q)) / 2
        assert abs(mean / born(g_small, q) - 1) < 2e-3
    weights = 2 * np.arange(len(odd)) + 1
    assert abs(-np.sum(weights * odd) / (q * g_small) - 1) < 2e-3
assert abs(second_order_coefficient(0.02) / 0.02 - 0.5) < 2e-3

# Zero-energy series and amplitude at the centre
h = 0.05
a_m, a_p = scattering_length(-h), scattering_length(h)
coef2 = (a_m + a_p) / (2 * h**2)
coef3 = ((a_p - a_m) / (2 * h) - 1) / h**2
assert abs(coef2 + 0.5) < 1e-3
assert abs(coef3 - np.log(4 / 3)) < 2e-3
slope = (1 / zero_energy(-h)[1] - 1 / zero_energy(h)[1]) / (2 * h)
assert abs(slope - 1) < 5e-3
# Central difference: the cross-section ratio at -h is the inverse of that at h
ratio_slope = ((a_m / a_p)**2 - (a_p / a_m)**2) / (2 * h)
assert abs(ratio_slope - 2) < 0.02

# Binding threshold and spectral representation of the scattering length
g_crit = brentq(lambda g: zero_energy(-g)[1], 1.5, 1.9)
nodes, wts = np.polynomial.legendre.leggauss(400)
t = 0.5 * 6.3 * (nodes + 1)
x_grid = t**2
root = np.sqrt(0.5 * 6.3 * wts * 2 * t * np.exp(-x_grid) / x_grid)
kernel = root[:, None] * np.minimum.outer(x_grid, x_grid) * root[None, :]
kappa, vectors = np.linalg.eigh(kernel)
overlap = (vectors.T @ (root * x_grid))**2
assert kappa.min() > -1e-10
assert abs(kappa.max() * g_crit - 1) < 2e-3
for lam in (-1.0, -0.4, 0.4, 1.0):
    spectral = lam * np.sum(overlap / (1 + lam * kappa))
    assert abs(spectral / scattering_length(lam) - 1) < 3e-3
for g in (0.1, 0.5, 1.0, 1.5):
    assert abs(scattering_length(-g)) > scattering_length(g)

# Beyond binding the order can reverse
g_zero = brentq(lambda g: zero_energy(-g)[0] - X_END * zero_energy(-g)[1],
                2.0, 6.4)
a_rep_at_zero = scattering_length(g_zero)
assert abs(scattering_length(-g_zero)) < 1e-3 < a_rep_at_zero

print(f"First binding strength g_c = {g_crit:.4f}")
print(f"Series coefficients of a/L: lam^2 {coef2:.4f}, lam^3 {coef3:.4f}")
print(f"ln(4/3) = {np.log(4/3):.4f}")
print(f"Attractive a = 0 at g = {g_zero:.3f}; repulsive a/L there"
      f" = {a_rep_at_zero:.3f}")

# ---- Weak dimensionless exercise ----
g, q = 0.2, 0.1
att, rep = phases(-g, q, 6), phases(g, q, 6)
b0, b1 = born_phases(-g, q)
d2 = g**2 * second_order_coefficient(q)
assert att[0] > b0 > -rep[0] > 0
print(f"Weak case: g = {g}, q = {q}")
print(f"  Born |delta0| = {b0:.6f} rad, |delta1| = {b1:.3e} rad")
print(f"  second-order term of delta0 = {d2:.6f} rad")
print(f"  second-order delta0: att {b0+d2:.6f}, rep {-b0+d2:.6f} rad")
print(f"  full delta0: att {att[0]:.6f}, rep {rep[0]:.6f} rad")
print(f"  full delta1: att {att[1]:.3e}, rep {rep[1]:.3e} rad")
s_a, s_r = sigma_total(att, q), sigma_total(rep, q)
print(f"  sigma/L^2: Born {born_total(g, q):.4f}, att {s_a:.4f},"
      f" rep {s_r:.4f}")
print(f"  ratio att/rep = {s_a/s_r:.4f}; 1+2g = {1+2*g:.4f}")
print(f"  a/L: att {scattering_length(-g):.5f},"
      f" rep {scattering_length(g):.5f}")
print(f"  density at centre, q=0: att {zero_energy(-g)[1]**-2:.4f},"
      f" rep {zero_energy(g)[1]**-2:.4f} (free wave = 1)")
for qq in (0.5, 1.0, 2.0):
    r = sigma_total(phases(-g, qq), qq) / sigma_total(phases(g, qq), qq)
    print(f"  ratio att/rep at q = {qq}: {r:.4f}")

# ---- In2O3 film, rough typical parameters ----
mass, eps_r, density, temp = 0.2, 9.0, 1e26, 300.0   # density in m^-3
gap, e_slow = 2.9, 0.002                             # eV
a_eff = eps_r / mass * sc.physical_constants["Bohr radius"][0] * 1e9
h2m = sc.hbar**2 / (2 * mass * sc.m_e * sc.e) * 1e18   # eV nm^2
k_f = (3 * np.pi**2 * density)**(1 / 3) * 1e-9        # 1/nm
e_f = h2m * k_f**2
length = np.sqrt(np.pi * a_eff / (4 * k_f))


def carriers(energy):
    return (energy / h2m)**1.5 * 1e27 / (3 * np.pi**2)


step = 1e-4
dos = (carriers(e_f + step) - carriers(e_f - step)) / (2 * step * sc.e)
length_si = np.sqrt(eps_r * sc.epsilon_0 / (sc.e**2 * dos)) * 1e9
assert abs(length_si / length - 1) < 1e-5
g = 2 * length / a_eff
q_f = k_f * length
k_s = np.sqrt(e_slow / h2m)
q_s = k_s * length
assert g < g_crit
assert abs(q_f * g - np.pi / 2) < 1e-8

slow = {s: phases(s * g, q_s, 6) for s in (-1, 1)}
fermi = {s: phases(s * g, q_f) for s in (-1, 1)}
area = length**2
sig_s = {s: sigma_total(slow[s], q_s) * area for s in (-1, 1)}
tr_f = {s: sigma_transport(fermi[s], q_f) * area for s in (-1, 1)}
assert sig_s[-1] > born_total(g, q_s) * area > sig_s[1]

# Phase equation and growth of |delta_att| - |delta_rep|, slow electron
x_out = np.linspace(0.01, 8, 80)
track = {}
for s in (-1, 1):
    sol = solve_ivp(lambda x, d: -s * g * np.exp(-x) / (x * q_s)
                    * np.sin(q_s * x + d)**2, (1e-8, X_END), [0.0],
                    rtol=1e-9, atol=1e-12, dense_output=True)
    assert abs(sol.y[0, -1] - slow[s][0]) < 1e-5
    track[s] = sol.sol(x_out)[0]
assert np.all(np.diff(track[-1] + track[1]) > -1e-8)


def mobility(sigma_nm2):
    return sc.e / (sc.hbar * k_f * 1e9 * density * sigma_nm2 * 1e-18) * 1e4


print(f"In2O3 film: mass {mass} m_e, eps {eps_r}, n = {density*1e-6:.1e}"
      f" cm^-3, T = {temp:.0f} K")
print(f"  a_eff = {a_eff:.3f} nm, L = {length:.3f} nm, g = {g:.4f}")
print(f"  k_F = {k_f:.3f} 1/nm, E_F = {e_f:.3f} eV, k_F L = {q_f:.3f}")
print(f"  slow electron: E = {e_slow*1e3:.1f} meV, k = {k_s:.4f} 1/nm,"
      f" kL = {q_s:.4f}")
print(f"  slow delta0: Born {born_phases(-g, q_s)[0]:.4f} (abs),"
      f" att {slow[-1][0]:.4f}, rep {slow[1][0]:.4f} rad")
print(f"  a: att {scattering_length(-g)*length:.3f},"
      f" rep {scattering_length(g)*length:.3f} nm")
print(f"  slow sigma: Born {born_total(g, q_s)*area:.2f},"
      f" att {sig_s[-1]:.2f}, rep {sig_s[1]:.2f} nm^2")
print(f"  slow ratio att/rep = {sig_s[-1]/sig_s[1]:.2f}")
for l in range(3):
    print(f"  Fermi level delta{l}: att {fermi[-1][l]:.4f},"
          f" rep {fermi[1][l]:.4f} rad")
tr_born = born_transport(g, q_f) * area
print(f"  Fermi sigma_tr: Born {tr_born:.4f}, att {tr_f[-1]:.4f},"
      f" rep {tr_f[1]:.4f} nm^2")
print(f"  Fermi sigma_tr ratio att/rep = {tr_f[-1]/tr_f[1]:.4f}")
print(f"  mobility, 1e20 cm^-3 centres: Born {mobility(tr_born):.1f},"
      f" att {mobility(tr_f[-1]):.1f}, rep {mobility(tr_f[1]):.1f} cm2/Vs")

# ---- Size of neglected effects ----
kt = sc.k * temp / sc.e
empty = 1 / (1 + np.exp((e_f - e_slow) / kt))
spacing = (3 / (4 * np.pi * density))**(1 / 3) * 1e9
n_nm = density * 1e-27
print("Neglected effects:")
print(f"  kT = {kt:.4f} eV; empty fraction of slow states = {empty:.2e}")
print(f"  radius of volume per centre = {spacing:.3f} nm")
print(f"  k*(mean free path), slow: att {k_s/(n_nm*sig_s[-1]):.4f},"
      f" rep {k_s/(n_nm*sig_s[1]):.4f}")
print(f"  k*(transport path), Fermi, att: {k_f/(n_nm*tr_f[-1]):.1f}")

alpha = (1 - mass)**2 / gap
mass_factor = np.sqrt(1 + 4 * alpha * e_f)
f = np.sqrt(mass_factor)
r_slow = (sigma_total(phases(-g / f, q_s / f, 6), q_s / f)
          / sigma_total(phases(g / f, q_s / f, 6), q_s / f))
r_fermi = (sigma_transport(phases(-g * f, q_f / f), q_f / f)
           / sigma_transport(phases(g * f, q_f / f), q_f / f))
print(f"  nonparabolic band, mass rescaled only (gap {gap} eV): Fermi mass x {mass_factor:.3f}")
print(f"    ratios att/rep: slow {r_slow:.2f}, Fermi {r_fermi:.4f}")


def lindhard(tt):
    y = np.sqrt(tt) / (2 * q_f)
    return 0.5 + (1 - y * y) / (4 * y) * np.log((1 + y) / abs(1 - y))


lind = quad(lambda tt: tt / (tt + lindhard(tt))**2, 0, 4 * q_f**2)[0]
lind *= np.pi * g**2 / (2 * q_f**4) * area
print(f"  Born sigma_tr, Lindhard/Thomas-Fermi = {lind/tr_born:.4f}")


def friedel_charge(s, scale):
    d = phases(s * g * scale, q_f * scale)
    return -s * 2 / np.pi * np.sum((2 * np.arange(len(d)) + 1) * d)


scales = {s: brentq(lambda c: friedel_charge(s, c) - 1, 0.7, 1.3, xtol=1e-6)
          for s in (-1, 1)}
tr_sc, slow_sc = {}, {}
for s, c in scales.items():
    tr_sc[s] = sigma_transport(phases(s * g * c, q_f * c), q_f * c) * c**2
    slow_sc[s] = sigma_total(phases(s * g * c, q_s * c, 6), q_s * c) * c**2
print(f"  Friedel charge at common L: att {friedel_charge(-1, 1.0):.4f},"
      f" rep {friedel_charge(1, 1.0):.4f} (should be 1)")
print(f"  L corrected by Friedel rule: att {scales[-1]*length:.4f},"
      f" rep {scales[1]*length:.4f} nm")
print(f"    ratios att/rep: slow {slow_sc[-1]/slow_sc[1]:.2f},"
      f" Fermi {tr_sc[-1]/tr_sc[1]:.4f}")
print("checks complete")
```

Printed output:

```
First binding strength g_c = 1.6798
Series coefficients of a/L: lam^2 -0.5004, lam^3 0.2879
ln(4/3) = 0.2877
Attractive a = 0 at g = 4.466; repulsive a/L there = 1.587
Weak case: g = 0.2, q = 0.1
  Born |delta0| = 0.019610 rad, |delta1| = 1.282e-04 rad
  second-order term of delta0 = 0.001920 rad
  second-order delta0: att 0.021530, rep -0.017691 rad
  full delta0: att 0.021773, rep -0.017884 rad
  full delta1: att 1.293e-04, rep -1.271e-04 rad
  sigma/L^2: Born 0.4833, att 0.5957, rep 0.4019
  ratio att/rep = 1.4821; 1+2g = 1.4000
  a/L: att -0.22261, rep 0.18206
  density at centre, q=0: att 1.5170, rep 0.6800 (free wave = 1)
  ratio att/rep at q = 0.5: 1.2951
  ratio att/rep at q = 1.0: 1.1336
  ratio att/rep at q = 2.0: 1.0421
In2O3 film: mass 0.2 m_e, eps 9.0, n = 1.0e+20 cm^-3, T = 300 K
  a_eff = 2.381 nm, L = 1.141 nm, g = 0.9585
  k_F = 1.436 1/nm, E_F = 0.393 eV, k_F L = 1.639
  slow electron: E = 2.0 meV, k = 0.1025 1/nm, kL = 0.1169
  slow delta0: Born 0.1091 (abs), att 0.2185, rep -0.0759 rad
  a: att -2.288, rep 0.754 nm
  slow sigma: Born 14.26, att 56.23, rep 6.88 nm^2
  slow ratio att/rep = 8.18
  Fermi level delta0: att 0.3910, rep -0.3288 rad
  Fermi level delta1: att 0.1417, rep -0.1285 rad
  Fermi level delta2: att 0.0614, rep -0.0582 rad
  Fermi sigma_tr: Born 0.4035, att 0.4766, rep 0.3251 nm^2
  Fermi sigma_tr ratio att/rep = 1.4658
  mobility, 1e20 cm^-3 centres: Born 262.2, att 222.0, rep 325.4 cm2/Vs
Neglected effects:
  kT = 0.0259 eV; empty fraction of slow states = 2.72e-07
  radius of volume per centre = 1.337 nm
  k*(mean free path), slow: att 0.0182, rep 0.1490
  k*(transport path), Fermi, att: 30.1
  nonparabolic band, mass rescaled only (gap 2.9 eV): Fermi mass x 1.160
    ratios att/rep: slow 6.88, Fermi 1.5758
  Born sigma_tr, Lindhard/Thomas-Fermi = 1.0539
  Friedel charge at common L: att 1.0410, rep 0.9604 (should be 1)
  L corrected by Friedel rule: att 1.1182, rep 1.1642 nm
    ratios att/rep: slow 6.80, Fermi 1.4051
checks complete
```
